# Weinert's pseudocharge method for the full-potential Poisson equation: verification in Python

```python
"""Weinert pseudocharge solution of the periodic full-potential Poisson problem.

Result under test: outside non-overlapping spheres the Coulomb potential is
unchanged (up to a known constant) when each sphere's charge is replaced by a
smooth density with equal multipoles; a Dirichlet problem restores the inside.
Symbols: rho = electron number density minus nuclear point charges;
v = potential energy of an electron, laplacian(v) = -4 pi rho (Hartree units);
R = sphere radius; q_lm = integral of r^l Y_lm rho with real harmonics Y_lm;
N = exponent of the pseudocharge shape r^l (1 - r^2/R^2)^N; G = plane wave.
The independent reference is an Ewald sum over point and Gaussian charges.
"""
import itertools
import math
import numpy as np
from scipy.constants import physical_constants
from scipy.special import erf, lpmv, spherical_jn

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
PI = math.pi
ROOT4PI = math.sqrt(4 * PI)
CELL = 6.0
VOLUME = CELL**3
LMAX = 10
L_OF = np.array([l for l in range(LMAX + 1) for m in range(-l, l + 1)])

# Gaussian clouds: (electrons, exponent, displacement from sphere centre)
SPHERES = [
    dict(name="A", centre=np.array([0.0, 0.0, 0.0]), R=2.4, Z=6.0,
         clouds=[(2.0, 20.0, np.array([0.0, 0.0, 0.0])),
                 (3.0, 8.0, np.array([0.2, 0.1, -0.3]))]),
    dict(name="B", centre=np.array([3.0, 2.7, 3.3]), R=2.0, Z=4.0,
         clouds=[(3.0, 10.0, np.array([-0.1, 0.2, 0.2]))]),
]
SMOOTH_ELECTRONS = 2.0
MEAN_N = SMOOTH_ELECTRONS / VOLUME
# smooth density = MEAN_N * (1 + 0.5 cos(G1.r) + 0.3 sin(G2.r))
SMOOTH = {(0, 0, 0): MEAN_N,
          (1, 0, 0): 0.25 * MEAN_N, (-1, 0, 0): 0.25 * MEAN_N,
          (1, 1, -1): -0.15j * MEAN_N, (-1, -1, 1): 0.15j * MEAN_N}


def real_harmonics(vectors):
    """Real spherical harmonics, rows ordered by l then m."""
    length = np.linalg.norm(vectors, axis=1)
    safe = np.where(length < 1e-12, 1.0, length)
    cosine = np.where(length < 1e-12, 1.0, vectors[:, 2] / safe)
    phi = np.arctan2(vectors[:, 1], vectors[:, 0])
    rows = []
    for l in range(LMAX + 1):
        for m in range(-l, l + 1):
            a = abs(m)
            norm = math.sqrt((2 * l + 1) / (4 * PI)
                             * math.factorial(l - a) / math.factorial(l + a))
            p = norm * lpmv(a, l, cosine)
            if m > 0:
                p = math.sqrt(2) * p * np.cos(a * phi)
            elif m < 0:
                p = math.sqrt(2) * p * np.sin(a * phi)
            rows.append(p)
    return np.array(rows)


def double_factorial(n):
    return float(math.prod(range(n, 0, -2)))


def gauss_nodes(lower, upper, count=60):
    x, w = np.polynomial.legendre.leggauss(count)
    half = 0.5 * (upper - lower)
    return lower + half * (x + 1), half * w


def angular_grid(n_theta=24, n_phi=48):
    c, w = np.polynomial.legendre.leggauss(n_theta)
    phi = 2 * PI * np.arange(n_phi) / n_phi
    cc, pp = np.meshgrid(c, phi, indexing="ij")
    s = np.sqrt(1 - cc**2)
    directions = np.stack([s * np.cos(pp), s * np.sin(pp), cc], -1)
    weights = np.repeat(w, n_phi) * 2 * PI / n_phi
    return directions.reshape(-1, 3), weights


ANGLES, ANGLE_W = angular_grid()
ANGLE_Y = real_harmonics(ANGLES)


def smooth_density(points):
    total = np.zeros(points.shape[:-1], complex)
    for index, coefficient in SMOOTH.items():
        g = 2 * PI / CELL * np.array(index)
        total += coefficient * np.exp(1j * (points @ g))
    return total.real


def sphere_density_lm(sphere, radii, with_clouds=True):
    """Project the electron density in a sphere on real harmonics."""
    local = radii[:, None, None] * ANGLES[None, :, :]
    n = smooth_density(local + sphere["centre"])
    if with_clouds:
        for count, alpha, shift in sphere["clouds"]:
            d2 = np.sum((local - shift)**2, axis=-1)
            n = n + count * (alpha / PI)**1.5 * np.exp(-alpha * d2)
    return (n * ANGLE_W) @ ANGLE_Y.T


def radial_moments(sphere, with_clouds=True):
    r, w = gauss_nodes(0.0, sphere["R"])
    n_lm = sphere_density_lm(sphere, r, with_clouds)
    q = np.sum(w[:, None] * r[:, None]**(L_OF + 2) * n_lm, axis=0)
    second = ROOT4PI * np.sum(w * r**4 * n_lm[:, 0])
    return q, second


TRUE_Q, TRUE_SECOND = [], []
for sphere in SPHERES:
    q_electrons, second_moment = radial_moments(sphere)
    q_electrons[0] -= sphere["Z"] / ROOT4PI
    TRUE_Q.append(q_electrons)
    TRUE_SECOND.append(second_moment)


def make_basis(gmax):
    m = int(gmax * CELL / (2 * PI)) + 1
    index = np.array(list(itertools.product(range(-m, m + 1), repeat=3)))
    vec = 2 * PI / CELL * index
    length = np.linalg.norm(vec, axis=1)
    keep = length <= gmax
    index, vec, length = index[keep], vec[keep], length[keep]
    smooth = np.zeros(len(vec), complex)
    for key, value in SMOOTH.items():
        smooth[np.all(index == np.array(key), axis=1)] = value
    # the tiny floor lets the Bessel ratios take their G = 0 limits
    return dict(gmax=gmax, vec=vec, G=np.maximum(length, 1e-6),
                zero=int(np.argmin(length)), Y=real_harmonics(vec),
                smooth=smooth,
                phase=[np.exp(1j * (vec @ s["centre"])) for s in SPHERES])


def plane_wave_moments(basis, s, coefficients):
    R = SPHERES[s]["R"]
    x = basis["G"] * R
    q = np.zeros(len(L_OF))
    for l in range(LMAX + 1):
        rows = L_OF == l
        f = coefficients * basis["phase"][s] * spherical_jn(l + 1, x) / x
        q[rows] = (4 * PI * 1j**l * R**(l + 3) * (basis["Y"][rows] @ f)).real
    return q


def pseudocharge(basis, s, moments, N):
    """Fourier coefficients of the smooth density with given multipoles."""
    R = SPHERES[s]["R"]
    x = basis["G"] * R
    total = np.zeros(len(x), complex)
    for l in range(LMAX + 1):
        rows = L_OF == l
        ratio = double_factorial(2 * l + 2 * N + 3) / double_factorial(2 * l + 1)
        radial = ratio * spherical_jn(l + N + 1, x) / x**(N + 1) / R**l
        total += (-1j)**l * radial * (moments[rows] @ basis["Y"][rows])
    return 4 * PI / VOLUME * total * np.conj(basis["phase"][s])


def solve(basis, exponents, lmax=LMAX, added=0.0):
    """Pseudocharge potential with v(G=0)=0, and the true cell mean of v."""
    smooth = basis["smooth"] + added
    total = smooth.copy()
    mean = 0.0
    deltas = []
    for s, sphere in enumerate(SPHERES):
        R, N = sphere["R"], exponents[s]
        delta = TRUE_Q[s] - plane_wave_moments(basis, s, smooth)
        delta = np.where(L_OF <= lmax, delta, 0.0)
        deltas.append(delta)
        total += pseudocharge(basis, s, delta, N)
        x = basis["G"] * R
        r4 = R**5 * (spherical_jn(1, x) / x - 2 * spherical_jn(2, x) / x**2)
        pw_second = 4 * PI * np.sum(smooth * basis["phase"][s] * r4).real
        pseudo_second = ROOT4PI * delta[0] * 3 * R**2 / (2 * N + 5)
        mean -= 2 * PI / (3 * VOLUME) * (
            TRUE_SECOND[s] - pw_second - pseudo_second)
    v = 4 * PI * total / basis["G"]**2
    v[basis["zero"]] = 0.0
    return dict(v=v, mean=mean, deltas=deltas,
                charge=(total[basis["zero"]] * VOLUME).real)


def fourier_sum(basis, coefficients, points):
    return (np.exp(1j * (points @ basis["vec"].T)) @ coefficients).real


def boundary_values(basis, s, v, slope=False):
    x = basis["G"] * SPHERES[s]["R"]
    out = np.zeros(len(L_OF))
    for l in range(LMAX + 1):
        rows = L_OF == l
        radial = spherical_jn(l, x)
        if slope:
            radial = basis["G"] * spherical_jn(l, x, derivative=True)
        f = v * basis["phase"][s] * radial
        out[rows] = (4 * PI * 1j**l * (basis["Y"][rows] @ f)).real
    return out


def interior_potential(basis, solution, s, radius, directions, lmax=LMAX):
    sphere = SPHERES[s]
    R = sphere["R"]
    v_lm = boundary_values(basis, s, solution["v"]) * (radius / R)**L_OF
    for lower, upper in ((0.0, radius), (radius, R)):
        r, w = gauss_nodes(lower, upper)
        small = np.minimum(r, radius)[:, None]
        large = np.maximum(r, radius)[:, None]
        green = (4 * PI / (2 * L_OF + 1) * (small / large)**L_OF / large
                 * (1 - (large / R)**(2 * L_OF + 1)))
        n_lm = sphere_density_lm(sphere, r)
        v_lm += np.sum((w * r**2)[:, None] * green * n_lm, axis=0)
    v_lm[0] -= ROOT4PI * sphere["Z"] * (1 / radius - 1 / R)
    v_lm = np.where(L_OF <= lmax, v_lm, 0.0)
    return v_lm @ real_harmonics(directions) - solution["mean"]


def nuclear_site_potential(basis, solution, s):
    """Zero-mean potential at a nucleus without its own -Z/r."""
    sphere = SPHERES[s]
    R = sphere["R"]
    r, w = gauss_nodes(0.0, R)
    n_00 = sphere_density_lm(sphere, r)[:, 0]
    v_00 = 4 * PI * np.sum(w * r**2 * n_00 * (1 / r - 1 / R))
    v_00 += boundary_values(basis, s, solution["v"])[0]
    return v_00 / ROOT4PI + sphere["Z"] / R - solution["mean"]


CHARGES = []
for sphere in SPHERES:
    CHARGES.append((-sphere["Z"], math.inf, sphere["centre"]))
    for count, alpha, shift in sphere["clouds"]:
        CHARGES.append((count, alpha, sphere["centre"] + shift))


def cloud_coulomb(d, alpha):
    """Potential of a unit Gaussian; a point's own singularity is left out."""
    near = d < 1e-9
    safe = np.where(near, 1.0, d)
    if math.isinf(alpha):
        return np.where(near, 0.0, 1 / safe)
    return np.where(near, 2 * math.sqrt(alpha / PI),
                    erf(math.sqrt(alpha) * safe) / safe)


def ewald(points, eta=0.5):
    """Zero-mean reference potential of the same charge distribution."""
    index = np.array([i for i in itertools.product(range(-12, 13), repeat=3)
                      if any(i)])
    g = 2 * PI / CELL * index
    g2 = np.sum(g**2, axis=1)
    structure = sum(q * np.exp(-1j * (g @ c)) for q, _, c in CHARGES)
    long_range = 4 * PI / VOLUME * structure * np.exp(-g2 / (4 * eta)) / g2
    v = (np.exp(1j * (points @ g.T)) @ long_range).real
    shifts = CELL * np.array(list(itertools.product(range(-2, 3), repeat=3)))
    for q, alpha, c in CHARGES:
        d = np.linalg.norm(points[:, None] - c - shifts[None], axis=2)
        v += q * np.sum(cloud_coulomb(d, alpha) - cloud_coulomb(d, eta), axis=1)
        v -= q * PI / VOLUME * (1 / eta - 1 / alpha)
    for key, value in SMOOTH.items():
        if any(key):
            k = 2 * PI / CELL * np.array(key)
            v += (4 * PI * value / (k @ k) * np.exp(1j * (points @ k))).real
    return v


def rms(values):
    return float(np.sqrt(np.mean(np.asarray(values)**2)))


def guided_exponents(gmax):
    return [max(1, round(gmax * s["R"] / 2 - 2)) for s in SPHERES]


# Bessel integral behind the pseudocharge coefficients, against quadrature
bessel_error = 0.0
for l, N, x in itertools.product((0, 1, 3, 6), (2, 5, 9), (0.7, 6.0, 17.0)):
    t, w = gauss_nodes(0.0, 1.0)
    direct = np.sum(w * t**(l + 2) * (1 - t**2)**N * spherical_jn(l, x * t))
    closed = 2**N * math.factorial(N) * spherical_jn(l + N + 1, x) / x**(N + 1)
    bessel_error = max(bessel_error, abs(direct - closed))
assert bessel_error < 1e-12

# sample points between the spheres
rng = np.random.default_rng(1)
candidates = CELL * rng.random((400, 3))
outside = np.ones(len(candidates), bool)
for sphere in SPHERES:
    diff = candidates - sphere["centre"]
    diff -= CELL * np.round(diff / CELL)
    outside &= np.linalg.norm(diff, axis=1) > sphere["R"]
points = np.vstack([[3.0, 0.0, 0.0], candidates[outside][:99]])
reference = ewald(points)
ewald_change = np.max(np.abs(reference - ewald(points, eta=0.8)))
assert ewald_change < 1e-9

GMAX = 12.0
basis = make_basis(GMAX)
exponents = guided_exponents(GMAX)
solution = solve(basis, exponents)

# multipoles: plane-wave formula and displaced-Gaussian values
pw_error = cloud_error = 0.0
for s, sphere in enumerate(SPHERES):
    scale = sphere["R"]**L_OF
    pw = plane_wave_moments(basis, s, basis["smooth"])
    direct, _ = radial_moments(sphere, with_clouds=False)
    pw_error = max(pw_error, np.max(np.abs(pw - direct) / scale))
    expected = np.zeros(len(L_OF))
    expected[0] = -sphere["Z"] / ROOT4PI
    for count, alpha, shift in sphere["clouds"]:
        d = np.linalg.norm(shift)
        expected += count * d**L_OF * real_harmonics(shift[None])[:, 0]
    cloud_error = max(cloud_error, np.max(
        np.abs(solution["deltas"][s] - expected) / scale))
assert pw_error < 1e-9 and cloud_error < 1e-8
assert abs(solution["charge"]) < 1e-8

# potential between the spheres, including its absolute constant
raw = fourier_sum(basis, solution["v"], points)
outside_error = np.max(np.abs(raw - solution["mean"] - reference))
assert outside_error < 1e-4
measured_mean = float(np.mean(raw - reference))
assert abs(measured_mean - solution["mean"]) < 1e-4
other = solve(basis, [4, 4])
other_measured = float(np.mean(fourier_sum(basis, other["v"], points)
                               - reference))
assert abs(other_measured - other["mean"]) < 5e-4
assert abs(other["mean"] - solution["mean"]) > 1e-3

# direct Fourier solution of the unsmoothed charge at the same cutoff
sharp = basis["smooth"].copy()
for q, alpha, c in CHARGES:
    sharp += q / VOLUME * np.exp(-basis["G"]**2 / (4 * alpha)
                                 - 1j * (basis["vec"] @ c))
v_sharp = 4 * PI * sharp / basis["G"]**2
v_sharp[basis["zero"]] = 0.0
direct_rms = rms(fourier_sum(basis, v_sharp, points) - reference)
pseudo_rms = rms(raw - solution["mean"] - reference)
assert direct_rms > 100 * pseudo_rms

# matching monopoles alone must fail
mono = solve(basis, exponents, lmax=0)
mono_error = np.max(np.abs(fourier_sum(basis, mono["v"], points)
                           - mono["mean"] - reference))
assert mono_error > 0.01

# the plane-wave continuation inside a sphere must not matter
bump = np.zeros(len(L_OF))
bump[0], bump[2], bump[7] = 0.3, 0.2, 0.1
added = pseudocharge(basis, 0, bump, 6)
changed = solve(basis, exponents, added=added)
continuation_change = np.max(np.abs(
    fourier_sum(basis, changed["v"], points) - changed["mean"]
    - raw + solution["mean"]))
assert continuation_change < 1e-4

# slope continuity at the sphere surfaces
slope_error = slope_size = 0.0
for s, sphere in enumerate(SPHERES):
    R = sphere["R"]
    value = boundary_values(basis, s, solution["v"])
    outer = boundary_values(basis, s, solution["v"], slope=True)
    inner = -4 * PI * TRUE_Q[s] / R**(L_OF + 2) + L_OF * value / R
    slope_error = max(slope_error, np.max(np.abs(inner - outer)))
    slope_size = max(slope_size, np.max(np.abs(outer)))
assert slope_error < 1e-3

# interior potential and its dependence on the angular cutoff
directions = rng.normal(size=(20, 3))
directions /= np.linalg.norm(directions, axis=1)[:, None]


def interior_error(fraction, lmax):
    worst = 0.0
    for s, sphere in enumerate(SPHERES):
        radius = fraction * sphere["R"]
        found = interior_potential(basis, solution, s, radius, directions, lmax)
        exact = ewald(sphere["centre"] + radius * directions)
        worst = max(worst, np.max(np.abs(found - exact)))
    return worst


inside = {f: interior_error(f, LMAX) for f in (0.2, 0.6, 0.95)}
edge = {l: interior_error(0.95, l) for l in (2, 4, 6)}
edge[LMAX] = inside[0.95]
assert inside[0.2] < 1e-4 and inside[0.6] < 1e-4 and inside[0.95] < 1e-3
assert edge[2] > 10 * edge[LMAX]

site = [nuclear_site_potential(basis, solution, s) for s in range(2)]
site_reference = ewald(np.array([s["centre"] for s in SPHERES]))
assert np.max(np.abs(np.array(site) - site_reference)) < 1e-4

# cutoff convergence and the choice of N
convergence = {}
for gmax in (5.0, 8.0, 12.0):
    b = basis if gmax == GMAX else make_basis(gmax)
    sol = solve(b, guided_exponents(gmax))
    error = fourier_sum(b, sol["v"], points) - sol["mean"] - reference
    site_a = nuclear_site_potential(b, sol, 0)
    convergence[gmax] = (len(b["G"]), guided_exponents(gmax), rms(error), site_a)
    if gmax == 5.0:
        coarse = b
assert convergence[5.0][2] > convergence[8.0][2] > convergence[12.0][2]

N_LIST = (1, 2, 3, 4, 6, 8, 10, 12, 14, 16)
scan = {}
for b in (coarse, basis):
    errors = []
    for N in N_LIST:
        sol = solve(b, [N, N])
        errors.append(rms(fourier_sum(b, sol["v"], points)
                          - sol["mean"] - reference))
    scan[b["gmax"]] = errors
best = {g: N_LIST[int(np.argmin(e))] for g, e in scan.items()}
assert best[12.0] > best[5.0]
for g in scan:
    assert convergence[g][2] < 10 * min(scan[g])

print(f"cell side {CELL:.1f} bohr, volume {VOLUME:.0f} bohr^3")
print(f"smooth density: {SMOOTH_ELECTRONS:.0f} electrons, "
      f"mean {MEAN_N:.6f} bohr^-3")
for s, sphere in enumerate(SPHERES):
    pw = plane_wave_moments(basis, s, basis["smooth"])
    delta = solution["deltas"][s]
    to_dipole = math.sqrt(4 * PI / 3)
    print(f"sphere {sphere['name']}: R {sphere['R']:.1f} bohr, "
          f"Z {sphere['Z']:.0f}, centre {sphere['centre'].tolist()} bohr")
    for count, alpha, shift in sphere["clouds"]:
        print(f"  cloud: {count:.0f} electrons, exponent {alpha:.0f} bohr^-2, "
              f"shift {shift.tolist()} bohr")
    print(f"  net number: true {ROOT4PI * TRUE_Q[s][0]:.6f}, "
          f"plane wave {ROOT4PI * pw[0]:.6f}, pseudo {ROOT4PI * delta[0]:.6f}")
    print(f"  z dipole (bohr): true {to_dipole * TRUE_Q[s][2]:.6f}, "
          f"plane wave {to_dipole * pw[2]:.6f}, pseudo {to_dipole * delta[2]:.6f}")
print(f"working cutoff {GMAX:.0f} bohr^-1, N(A,B) {exponents}, lmax {LMAX}")
print(f"Bessel integral, largest error {bessel_error:.1e}")
print(f"plane-wave moments / R^l, largest error {pw_error:.1e}")
print(f"pseudo moments / R^l, largest error {cloud_error:.1e}")
print(f"Ewald change with splitting {ewald_change:.1e} hartree")
print("point (3,0,0) bohr, between spheres:")
print(f"  v with v(G=0)=0: {raw[0]:.6f} hartree")
v_point = raw[0] - solution["mean"]
print(f"  zero-mean v: {v_point:.6f} hartree = {v_point * HARTREE_EV:.4f} eV")
print(f"  Ewald v: {reference[0]:.6f} hartree")
print(f"cell mean, N {exponents}: formula {solution['mean']:.6f}, "
      f"measured {measured_mean:.6f} hartree")
print(f"cell mean, N [4, 4]: formula {other['mean']:.6f}, "
      f"measured {other_measured:.6f} hartree")
for s, sphere in enumerate(SPHERES):
    print(f"nucleus {sphere['name']}, v+Z/r: {site[s]:.6f} hartree = "
          f"{site[s] * HARTREE_EV:.4f} eV; Ewald {site_reference[s]:.6f} hartree")
print(f"outside, {len(points)} points: max error {outside_error:.1e}, "
      f"rms {pseudo_rms:.1e} hartree")
print(f"direct Fourier, same cutoff: rms error {direct_rms:.1e} hartree")
print(f"monopoles only: max error {mono_error:.1e} hartree")
print(f"changed continuation: max change {continuation_change:.1e} hartree")
print(f"surface slope: max mismatch {slope_error:.1e}, "
      f"largest slope {slope_size:.3f} hartree/bohr")
for fraction, error in inside.items():
    print(f"inside at r/R {fraction:.2f}, lmax {LMAX}: "
          f"max sampled error {error:.1e} hartree")
for l, error in edge.items():
    print(f"inside at r/R 0.95, lmax {l}: max sampled error {error:.1e} hartree")
for g, (count, ns, error, site_a) in convergence.items():
    print(f"cutoff {g:.0f} bohr^-1: {count} waves, N {ns}, "
          f"rms {error:.1e}, site A {site_a:.6f} hartree")
print("rms error (hartree) for equal N, cutoffs 5 and 12 bohr^-1:")
for i, N in enumerate(N_LIST):
    print(f"  N {N}: {scan[5.0][i]:.1e}, {scan[12.0][i]:.1e}")
print(f"best listed N: {best[5.0]} at cutoff 5, {best[12.0]} at cutoff 12")
print("every check passed")
```

Running it gives:

```
cell side 6.0 bohr, volume 216 bohr^3
smooth density: 2 electrons, mean 0.009259 bohr^-3
sphere A: R 2.4 bohr, Z 6, centre [0.0, 0.0, 0.0] bohr
  cloud: 2 electrons, exponent 20 bohr^-2, shift [0.0, 0.0, 0.0] bohr
  cloud: 3 electrons, exponent 8 bohr^-2, shift [0.2, 0.1, -0.3] bohr
  net number: true -0.331050, plane wave 0.668950, pseudo -1.000000
  z dipole (bohr): true -0.936352, plane wave -0.036352, pseudo -0.900000
sphere B: R 2.0 bohr, Z 4, centre [3.0, 2.7, 3.3] bohr
  cloud: 3 electrons, exponent 10 bohr^-2, shift [-0.1, 0.2, 0.2] bohr
  net number: true -0.777221, plane wave 0.222779, pseudo -1.000000
  z dipole (bohr): true 0.621644, plane wave 0.021644, pseudo 0.600000
working cutoff 12 bohr^-1, N(A,B) [12, 10], lmax 10
Bessel integral, largest error 4.7e-16
plane-wave moments / R^l, largest error 8.7e-14
pseudo moments / R^l, largest error 1.1e-13
Ewald change with splitting 1.1e-15 hartree
point (3,0,0) bohr, between spheres:
  v with v(G=0)=0: 0.045167 hartree
  zero-mean v: 0.073561 hartree = 2.0017 eV
  Ewald v: 0.073560 hartree
cell mean, N [12, 10]: formula -0.028394, measured -0.028394 hartree
cell mean, N [4, 4]: formula -0.039801, measured -0.039801 hartree
nucleus A, v+Z/r: 17.707784 hartree = 481.8533 eV; Ewald 17.707784 hartree
nucleus B, v+Z/r: 8.785954 hartree = 239.0780 eV; Ewald 8.785954 hartree
outside, 100 points: max error 1.8e-06, rms 6.4e-07 hartree
direct Fourier, same cutoff: rms error 5.1e-02 hartree
monopoles only: max error 2.0e-01 hartree
changed continuation: max change 1.2e-06 hartree
surface slope: max mismatch 3.5e-05, largest slope 0.689 hartree/bohr
inside at r/R 0.20, lmax 10: max sampled error 1.1e-07 hartree
inside at r/R 0.60, lmax 10: max sampled error 5.8e-07 hartree
inside at r/R 0.95, lmax 10: max sampled error 9.9e-05 hartree
inside at r/R 0.95, lmax 2: max sampled error 4.0e-02 hartree
inside at r/R 0.95, lmax 4: max sampled error 1.2e-02 hartree
inside at r/R 0.95, lmax 6: max sampled error 1.5e-03 hartree
inside at r/R 0.95, lmax 10: max sampled error 9.9e-05 hartree
cutoff 5 bohr^-1: 461 waves, N [4, 3], rms 5.9e-04, site A 17.707833 hartree
cutoff 8 bohr^-1: 1863 waves, N [8, 6], rms 2.6e-05, site A 17.707786 hartree
cutoff 12 bohr^-1: 6355 waves, N [12, 10], rms 6.4e-07, site A 17.707784 hartree
rms error (hartree) for equal N, cutoffs 5 and 12 bohr^-1:
  N 1: 7.8e-04, 3.7e-05
  N 2: 6.0e-04, 1.1e-05
  N 3: 5.9e-04, 4.7e-06
  N 4: 6.0e-04, 2.2e-06
  N 6: 2.1e-03, 9.3e-07
  N 8: 4.6e-03, 6.3e-07
  N 10: 7.4e-03, 6.6e-07
  N 12: 1.0e-02, 1.0e-06
  N 14: 1.3e-02, 1.9e-06
  N 16: 1.6e-02, 6.8e-06
best listed N: 3 at cutoff 5, 8 at cutoff 12
every check passed
```
